# How many interpolation points separable density fitting of exchange needs: a program that tests the result

```python
"""Interpolative separable density fitting (ISDF) of exchange.

Result under test: products phi_i(r) phi_j(r) of N occupied orbitals are
interpolated from k = c N grid points with an error that at c = 4 stays nearly
the same from 4 to 8 wells (at c = 6 it is larger for 6 and 8 wells than for 4),
and the exchange energy obtained from them lies above the direct one by
sum_ij <delta_ij|v|delta_ij>, where delta_ij is the error of a pair product.
phi: real orthonormal orbitals, one per row, on a uniform grid (weight dv)
zeta: interpolation vectors; v: short-range Coulomb kernel erfc(omega r)/r
Model: Gaussian wells repeated every 4 angstrom in all three directions, with
four filled orbitals per well. The supercell is a row of wells along z, one well
wide, and only orbitals periodic across that width are used, so the row is not
an isolated chain.
Atomic units inside; printed energies in eV, lengths in angstrom.
"""
import itertools
import time
from types import SimpleNamespace
import numpy as np
from scipy import constants, fft, integrate, linalg, special
from scipy.spatial import cKDTree

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
CELL_A, DEPTH_EV, WIDTH_A, CUTOFF_EV, OMEGA_A = 4.0, 100.0, 0.8, 150.0, 0.5
cell, width, omega = CELL_A / BOHR, WIDTH_A / BOHR, OMEGA_A * BOHR
depth, cutoff = DEPTH_EV / HARTREE, CUTOFF_EV / HARTREE
gmax = np.sqrt(2 * cutoff)
vmax = np.pi / omega**2
BANDS = 4
rng = np.random.default_rng(7)


def kernel(g2):
    safe = np.where(g2 > 1e-12, g2, 1.0)
    value = 4 * np.pi / safe * (-np.expm1(-safe / (4 * omega**2)))
    return np.where(g2 > 1e-12, value, vmax)


def build_system(wells):
    """Occupied space of the supercell from Bloch states, made real."""
    box = cell * np.array([1.0, 1.0, wells])
    top = np.floor(gmax * box / (2 * np.pi)).astype(int)
    shape = tuple(fft.next_fast_len(int(4 * t + 1)) for t in top)
    size, volume = int(np.prod(shape)), np.prod(box)
    dv = volume / size
    index = np.array(list(itertools.product(
        *[range(-t, t + 1) for t in top])))
    waves = 2 * np.pi * index / box
    inside = (waves**2).sum(1) / 2 <= cutoff
    index, waves = index[inside], waves[inside]
    parts, levels = [], []
    strength = depth * (2 * np.pi)**1.5 * width**3 / cell**3
    for j in range(wells):
        chosen = index[:, 2] % wells == j
        ind, g = index[chosen], waves[chosen]
        q2 = ((g[:, None] - g[None])**2).sum(-1)
        ham = -strength * np.exp(-width**2 * q2 / 2)
        ham += np.diag((g**2).sum(1) / 2)
        e, c = linalg.eigh(ham, subset_by_index=[0, BANDS])
        levels.append(e)
        coef = np.zeros((BANDS,) + shape)
        coef[:, ind[:, 0], ind[:, 1], ind[:, 2]] = c[:, :BANDS].T
        f = fft.ifftn(coef, axes=(1, 2, 3)) * size / np.sqrt(volume)
        f = f.reshape(BANDS, size)
        parts += [f.real, f.imag]
    parts = np.vstack(parts)
    n = BANDS * wells
    lam, vec = linalg.eigh(parts @ parts.T * dv)
    assert np.all(abs(lam[-n:] - 1) < 1e-9) and abs(lam[-n - 1]) < 1e-9
    phi = vec[:, -n:].T @ parts
    numbers = np.meshgrid(*[np.rint(fft.fftfreq(m) * m) for m in shape],
                          indexing="ij")
    g2 = sum((2 * np.pi * a / b)**2 for a, b in zip(numbers, box))
    doubled = g2 <= 4 * gmax**2 + 1e-9
    for a, t in zip(numbers, top):
        doubled &= abs(a) <= 2 * t
    axes = [np.arange(m) * b / m for m, b in zip(shape, box)]
    return SimpleNamespace(
        wells=wells, n=n, phi=phi, dv=dv, shape=shape, size=size, box=box,
        g2=g2, doubled=doubled, axes=axes, levels=np.array(levels),
        vhalf=kernel(g2[..., :shape[2] // 2 + 1]),
        coords=np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3))


def potential(s, f):
    """Convolve each row of f with the kernel."""
    ft = fft.rfftn(f.reshape((-1,) + s.shape), axes=(1, 2, 3))
    ft *= s.vhalf
    return fft.irfftn(ft, s=s.shape, axes=(1, 2, 3)).reshape(len(f), -1)


def direct_energy(s):
    total = 0.0
    for i in range(s.n):
        pairs = s.phi[i] * s.phi[i:]
        values = (pairs * potential(s, pairs)).sum(1) * s.dv
        total -= 2 * values.sum() - values[0]
    return total


def interpolation(phi, psi, points, dv):
    """Least-squares vectors from the separable Gram kernel."""
    cross = (phi[:, points].T @ phi) * (psi[:, points].T @ psi)
    core = cross[:, points]
    lam, vec = linalg.eigh((core + core.T) / 2)
    keep = lam > 1e-13 * lam[-1]
    zeta = ((vec[:, keep] / lam[keep]) @ vec[:, keep].T) @ cross
    weight = (phi**2).sum(0) * (psi**2).sum(0)
    error2 = (weight.sum() - np.sum(zeta * cross)) * dv
    return zeta, core, error2


def isdf_energy(s, points):
    zeta, core, error2 = interpolation(s.phi, s.phi, points, s.dv)
    w = zeta @ potential(s, zeta).T * s.dv
    return -np.sum(core * w), error2, zeta, w


def qr_points(s, k):
    rows = int(np.ceil(np.sqrt(1.2 * k)))
    first = rng.standard_normal((rows, s.n)) @ s.phi
    second = rng.standard_normal((rows, s.n)) @ s.phi
    sketch = (first[:, None] * second[None]).reshape(rows**2, s.size)
    _, pivots = linalg.qr(sketch, mode="r", pivoting=True,
                          overwrite_a=True, check_finite=False)
    return pivots[:k]


def well_index(s, x):
    """Number of the well whose cell contains each position."""
    return np.floor(x[:, 2] / cell + 0.5).astype(int) % s.wells


def voronoi_points(s, k, balanced=True, sweeps=25):
    """Weighted Lloyd clustering; a balanced start serves wells equally."""
    weight = (s.phi**2).sum(0)**2
    active = np.flatnonzero(weight > 1e-6 * weight.max())
    w, x = weight[active], s.coords[active]
    if balanced:
        assert k % s.wells == 0
        home, start = well_index(s, x), []
        for j in range(s.wells):
            own = np.flatnonzero(home == j)
            start.append(rng.choice(own, k // s.wells, replace=False,
                                    p=w[own] / w[own].sum()))
        start = np.concatenate(start)
    else:
        start = rng.choice(len(active), k, replace=False, p=w / w.sum())
    centres, history = x[start].copy(), []
    for sweep in range(sweeps + 1):
        distance, label = cKDTree(centres, boxsize=s.box).query(x)
        history.append(np.sum(w * distance**2))
        if sweep == sweeps:
            break
        move = x - centres[label]
        move -= s.box * np.rint(move / s.box)
        mass = np.maximum(np.bincount(label, w, k), 1e-300)
        for d in range(3):
            centres[:, d] += np.bincount(label, w * move[:, d], k) / mass
        centres = np.mod(centres, s.box)
        centres = np.where(centres >= s.box, 0.0, centres)
    assert np.all(np.diff(history) <= 1e-9 * history[0])
    order = np.lexsort((distance, label))
    _, first = np.unique(label[order], return_index=True)
    found = order[first]
    spare = np.setdiff1d(start, found)[:k - len(found)]
    return active[np.concatenate([found, spare])], active[start]


def pair_spectrum(s):
    """Eigenvalues of the Gram matrix of all ordered pair products."""
    rows = []
    for i in range(s.n):
        block = s.phi[i] * s.phi[i:]
        block[1:] *= np.sqrt(2)
        rows.append(block)
    z = np.vstack(rows)
    return np.maximum(linalg.eigvalsh(z @ z.T * s.dv)[::-1], 0)


def needed(values, eps):
    """Smallest number of leading values leaving relative error eps."""
    tail = values.sum() - np.cumsum(values)
    return int(np.argmax(tail <= eps**2 * values.sum())) + 1


def local_pair_weights(s):
    """Pair weights after rotation to localized orbitals."""
    rotation = linalg.qr(s.phi, mode="economic", pivoting=True)[0]
    density = (rotation.T @ s.phi)**2
    d = density @ density.T * s.dv
    upper = np.triu_indices(s.n, 1)
    return np.sort(np.concatenate([np.diag(d), 2 * d[upper]]))[::-1]


def check_orbitals(s):
    """Occupied space is invariant under the real-space Hamiltonian."""
    shapes = []
    for x, length in zip(s.axes, s.box):
        count = int(round(length / cell))
        centres = cell * np.arange(-4, count + 5)
        shapes.append(np.exp(-(x[:, None] - centres)**2
                             / (2 * width**2)).sum(1))
    well = -depth * np.einsum("i,j,k->ijk", *shapes)
    f = s.phi.reshape((-1,) + s.shape)
    ft = fft.fftn(f, axes=(1, 2, 3)) * s.g2 / 2
    ft += fft.fftn(f * well, axes=(1, 2, 3))
    ft *= s.g2 / 2 <= cutoff
    hphi = fft.ifftn(ft, axes=(1, 2, 3)).real.reshape(s.n, -1)
    h = s.phi @ hphi.T * s.dv
    assert np.max(abs(hphi - h.T @ s.phi)) < 1e-7
    expected = np.sort(s.levels[:, :BANDS].ravel())
    assert np.allclose(linalg.eigvalsh(h), expected, atol=1e-8)


def check_small(s, points, exact):
    """Explicit pairs against the separable formulas."""
    z = (s.phi[:, None] * s.phi[None]).reshape(s.n**2, s.size)
    ft = fft.fftn(z.reshape((-1,) + s.shape), axes=(1, 2, 3))
    assert np.max(abs(ft[:, ~s.doubled])) < 1e-9 * np.max(abs(ft))
    del ft
    energy, error2, zeta, w = isdf_energy(s, points)
    samples = z[:, points]
    solved = np.linalg.lstsq(samples, z, rcond=None)[0]
    residual2 = np.sum((z - samples @ solved)**2) * s.dv
    assert abs(residual2 / error2 - 1) < 1e-5
    part = s.phi[:5]
    few = (s.phi[:, None] * part[None]).reshape(-1, s.size)
    core = interpolation(s.phi, part, points, s.dv)[1]
    assert np.allclose(few[:, points].T @ few[:, points], core, atol=1e-12)
    delta = z - samples @ zeta
    quadratic = np.sum(delta * potential(s, delta)) * s.dv
    assert abs((energy - exact) - quadratic) < 1e-8 + 1e-5 * quadratic
    vz = potential(s, z).reshape(s.n, s.n, -1)
    z3 = z.reshape(s.n, s.n, -1)
    k_direct = -sum(a @ b.T for a, b in zip(z3, vz)) * s.dv
    at = s.phi[:, points]
    k_isdf = -at @ ((at.T @ at) * w) @ at.T
    znorm = np.sqrt(np.max((z3**2).sum((0, 2))) * s.dv)
    dnorm = np.sqrt(np.max((delta.reshape(z3.shape)**2).sum((0, 2))) * s.dv)
    k_error = np.max(abs(k_isdf - k_direct))
    assert k_error <= vmax * (2 * znorm * dnorm + dnorm**2)
    assert abs(np.trace(k_direct) - exact) < 1e-9 * abs(exact)
    few_points = points[:6]
    g1, g2 = rng.standard_normal((2, 200000, s.n))
    x = (g1 @ s.phi[:, few_points]) * (g2 @ s.phi[:, few_points])
    target = (s.phi[:, few_points].T @ s.phi[:, few_points])**2
    assert np.max(abs(x.T @ x / len(x) - target)) < 0.05 * target.max()
    return k_error, energy - exact


def check_subset_theorem():
    """Enumerate all subsets for determinant-weighted point selection."""
    b = rng.standard_normal((8, 8)) * 0.6**np.arange(8)
    a, k = b @ b.T, 4
    lam = linalg.eigvalsh(a)[::-1]
    top = bottom = 0.0
    for subset in itertools.combinations(range(8), k):
        sub = list(subset)
        det = np.linalg.det(a[np.ix_(sub, sub)])
        fitted = a[:, sub] @ np.linalg.solve(a[np.ix_(sub, sub)], a[sub])
        top += det * np.trace(a - fitted)
        bottom += det
    e = abs(np.poly(lam))
    mean = top / bottom
    assert abs(mean / ((k + 1) * e[k + 1] / e[k]) - 1) < 1e-8
    for r in range(k + 1):
        assert mean <= (k + 1) / (k + 1 - r) * lam[r:].sum() * (1 + 1e-10)


def deletion_errors(s, points, left):
    """Delete equally many points from one well, or evenly from all."""
    home = well_index(s, s.coords[points])
    place = np.zeros(len(points), int)
    for j in range(s.wells):
        place[home == j] = np.arange(np.sum(home == j))
    starved = points[(home != 0) | (place < left)]
    even = points[np.argsort(place, kind="stable")][:len(starved)]
    total = np.sum((s.phi**2).sum(0)**2) * s.dv
    errors = [np.sqrt(interpolation(s.phi, s.phi, p, s.dv)[2] / total)
              for p in (starved, even)]
    return len(points) - len(starved), errors


for g in (0.3, 1.1, 2.5):
    integral = integrate.quad(
        lambda r: special.erfc(omega * r) * np.sin(g * r),
        0, 8 / omega, limit=400)[0]
    assert abs(4 * np.pi / g * integral - kernel(np.array(g * g))) < 1e-7
check_subset_theorem()
generic = rng.standard_normal((10, 200))
generic_pairs = (generic[:, None] * generic[None]).reshape(100, 200)
generic_rank = np.linalg.matrix_rank(generic_pairs)
assert generic_rank == 55

print(f"cell {CELL_A} A, well depth {DEPTH_EV} eV, width {WIDTH_A} A")
print(f"cutoff {CUTOFF_EV} eV, omega {OMEGA_A} 1/A, bands {BANDS}")
print(f"kernel maximum v(0) = {vmax * HARTREE * BOHR**3:.2f} eV A^3")
print(f"10 generic orbitals: pair rank {generic_rank}")
ranks, local_counts, qr_errors, cv_errors = [], [], [], []
for wells in (4, 6, 8):
    s = build_system(wells)
    gap = s.levels[:, BANDS].min() - s.levels[:, BANDS - 1].max()
    assert gap > 0
    clock = time.process_time()
    exact = direct_energy(s)
    direct_time = time.process_time() - clock
    lam = pair_spectrum(s)
    weight = np.sum((s.phi**2).sum(0)**2) * s.dv
    assert abs(lam.sum() / weight - 1) < 1e-10
    rank2, rank3 = needed(lam, 1e-2), needed(lam, 1e-3)
    local = needed(local_pair_weights(s), 1e-2)
    assert rank2 <= local
    ranks.append(rank2 / s.n)
    local_counts.append(local / s.n)
    print(f"WELLS {wells}: N {s.n}, grid {s.size}, pairs {len(lam)}, "
          f"gap {gap * HARTREE:.3f} eV")
    print(f"  direct exchange {exact * HARTREE / wells:.6f} eV per well")
    print(f"  optimal rank/N: {rank2 / s.n:.3f} (error 1e-2), "
          f"{rank3 / s.n:.3f} (error 1e-3)")
    print(f"  localized pairs/N for 1e-2: {local / s.n:.3f}; "
          f"plane-wave bound/N: {s.doubled.sum() / s.n:.1f}")
    clock = time.process_time()
    pivots = qr_points(s, 6 * s.n)
    qr_time = time.process_time() - clock
    previous = np.inf
    for c in (3, 4, 6):
        k = c * s.n
        clock = time.process_time()
        e_qr, d_qr, _, _ = isdf_energy(s, pivots[:k])
        fit_time = time.process_time() - clock
        clock = time.process_time()
        centres, start = voronoi_points(s, k)
        cv_time = time.process_time() - clock
        e_cv, d_cv, _, _ = isdf_energy(s, centres)
        d_start = interpolation(s.phi, s.phi, start, s.dv)[2]
        best = lam[k:].sum()
        for energy, d in ((e_qr, d_qr), (e_cv, d_cv)):
            assert d >= best * (1 - 1e-6) - 1e-11 * weight
            assert -1e-9 <= energy - exact <= vmax * d + 1e-9
        assert e_qr - exact <= previous + 1e-9
        previous = e_qr - exact
        r = np.arange(k + 1)
        tails = lam.sum() - np.concatenate([[0], np.cumsum(lam)])[:k + 1]
        promise = np.min((k + 1) / (k + 1 - r) * tails)
        rel = [np.sqrt(max(d, 0) / weight)
               for d in (best, promise, d_qr, d_cv, d_start)]
        print(f"  k={c}N={k}: rel. error optimal {rel[0]:.2e}, "
              f"theorem {rel[1]:.2e}, QR {rel[2]:.2e}, "
              f"Voronoi {rel[3]:.2e}, start {rel[4]:.2e}")
        scale = 1000 * HARTREE / wells
        print(f"    energy error, meV per well: QR "
              f"{(e_qr - exact) * scale:.4f} (bound {vmax * d_qr * scale:.3f})"
              f", Voronoi {(e_cv - exact) * scale:.4f}")
        if c == 4:
            qr_errors.append(rel[2])
            cv_errors.append(rel[3])
            free, _ = voronoi_points(s, k, balanced=False)
            d_free = interpolation(s.phi, s.phi, free, s.dv)[2]
            fewest = np.bincount(well_index(s, s.coords[free]),
                                 minlength=wells).min()
            print(f"    Voronoi from free start: rel. error "
                  f"{np.sqrt(d_free / weight):.2e}, "
                  f"fewest points in a well {fewest} (mean {k // wells})")
        if c == 6:
            assert rel[3] < 0.1
    if wells == 4:
        check_orbitals(s)
        k_error, e_error = check_small(s, pivots[:4 * s.n], exact)
        print(f"  k=4N QR: largest K element error "
              f"{k_error * HARTREE * 1000:.4f} meV, "
              f"total energy error {e_error * HARTREE * 1000:.4f} meV")

LEFT = 8
deleted, (starved_error, even_error) = deletion_errors(s, centres, LEFT)
print(f"largest chain, k=6N Voronoi, {deleted} points deleted: rel. error")
print(f"  one well left with {LEFT}: {starved_error:.2e}; "
      f"evenly from all wells: {even_error:.2e}")
assert starved_error > 3 * even_error
assert max(ranks) / min(ranks) < 1.10
assert max(local_counts) / min(local_counts) < 1.25
assert max(qr_errors) / min(qr_errors) < 2
assert max(cv_errors) / min(cv_errors) < 3
print(f"largest chain, Poisson solves: direct {len(lam)}, ISDF {k} (k=6N)")
print(f"CPU time: direct {direct_time:.2f} s, QR points {qr_time:.2f} s, "
      f"Voronoi points {cv_time:.2f} s, fit and exchange {fit_time:.2f} s")
print("tests ok")
```

Printed output:

```
cell 4.0 A, well depth 100.0 eV, width 0.8 A
cutoff 150.0 eV, omega 0.5 1/A, bands 4
kernel maximum v(0) = 180.95 eV A^3
10 generic orbitals: pair rank 55
WELLS 4: N 16, grid 12348, pairs 136, gap 15.485 eV
  direct exchange -64.823574 eV per well
  optimal rank/N: 2.500 (error 1e-2), 6.312 (error 1e-3)
  localized pairs/N for 1e-2: 2.500; plane-wave bound/N: 481.6
  k=3N=48: rel. error optimal 4.01e-03, theorem 1.16e-02, QR 5.93e-03, Voronoi 1.01e-02, start 9.90e-03
    energy error, meV per well: QR 1.7199 (bound 16.944), Voronoi 3.5415
  k=4N=64: rel. error optimal 2.90e-03, theorem 7.69e-03, QR 4.18e-03, Voronoi 4.41e-03, start 5.86e-03
    energy error, meV per well: QR 0.8564 (bound 8.418), Voronoi 0.8683
    Voronoi from free start: rel. error 4.60e-03, fewest points in a well 11 (mean 16)
  k=6N=96: rel. error optimal 1.17e-03, theorem 4.59e-03, QR 1.86e-03, Voronoi 2.34e-03, start 2.40e-03
    energy error, meV per well: QR 0.1277 (bound 1.666), Voronoi 0.3285
  k=4N QR: largest K element error 35.3508 meV, total energy error 3.4255 meV
WELLS 6: N 24, grid 18816, pairs 300, gap 15.485 eV
  direct exchange -64.834475 eV per well
  optimal rank/N: 2.500 (error 1e-2), 8.458 (error 1e-3)
  localized pairs/N for 1e-2: 2.500; plane-wave bound/N: 484.7
  k=3N=72: rel. error optimal 3.97e-03, theorem 1.12e-02, QR 5.59e-03, Voronoi 6.34e-03, start 3.13e-02
    energy error, meV per well: QR 1.5364 (bound 15.087), Voronoi 1.5904
  k=4N=96: rel. error optimal 3.16e-03, theorem 7.54e-03, QR 4.48e-03, Voronoi 4.60e-03, start 6.14e-03
    energy error, meV per well: QR 0.9958 (bound 9.666), Voronoi 0.9981
    Voronoi from free start: rel. error 5.41e-03, fewest points in a well 10 (mean 16)
  k=6N=144: rel. error optimal 1.98e-03, theorem 5.41e-03, QR 2.93e-03, Voronoi 3.19e-03, start 3.54e-03
    energy error, meV per well: QR 0.4053 (bound 4.125), Voronoi 0.5235
WELLS 8: N 32, grid 24500, pairs 528, gap 15.485 eV
  direct exchange -64.840851 eV per well
  optimal rank/N: 2.500 (error 1e-2), 8.250 (error 1e-3)
  localized pairs/N for 1e-2: 2.500; plane-wave bound/N: 484.3
  k=3N=96: rel. error optimal 4.03e-03, theorem 1.15e-02, QR 5.74e-03, Voronoi 6.21e-03, start 1.43e-02
    energy error, meV per well: QR 1.6425 (bound 15.864), Voronoi 1.6764
  k=4N=128: rel. error optimal 3.09e-03, theorem 7.62e-03, QR 4.31e-03, Voronoi 4.66e-03, start 5.92e-03
    energy error, meV per well: QR 0.9671 (bound 8.967), Voronoi 0.9939
    Voronoi from free start: rel. error 4.81e-03, fewest points in a well 12 (mean 16)
  k=6N=192: rel. error optimal 1.75e-03, theorem 5.29e-03, QR 2.60e-03, Voronoi 3.07e-03, start 3.39e-03
    energy error, meV per well: QR 0.2825 (bound 3.251), Voronoi 0.5167
largest chain, k=6N Voronoi, 16 points deleted: rel. error
  one well left with 8: 1.23e-01; evenly from all wells: 3.46e-03
largest chain, Poisson solves: direct 528, ISDF 192 (k=6N)
CPU time: direct 0.61 s, QR points 4.41 s, Voronoi points 0.35 s, fit and exchange 1.11 s
tests ok
```
